# Tie-lines from a metal–silicon–oxygen convex hull for choosing liner–dielectric pairs: a numerical check

```python
"""Ternary convex hull and tie-lines for metal-silicon-oxygen phases.

Result under test: two stable phases A, B coexist exactly when they share an
edge of the lower convex hull, or equivalently when the signed margin
  w(A,B) = min over crossing pairs C,D of [energy(C+D) - energy(A+B)] per atom
is positive. If w < 0, its size is the largest driving force for reaction.

comp   : atomic fractions (metal, Si, O), one row per phase
energy : formation energy in eV/atom relative to metal, Si and O2
mu     : chemical potentials (metal, Si, O) in eV/atom
t, s   : atomic fractions of B in A+B and of D in C+D
All example energies are round model parameters. Those of M are in the rough
regime of scandium; N is a generic weak oxide former.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, minimize_scalar
from scipy.spatial import ConvexHull


def build(table):
    names = list(table)
    atoms = np.array([table[n][0] for n in names], float)
    return (names, atoms / atoms.sum(axis=1)[:, None],
            np.array([table[n][1] for n in names], float))


def find_triangles(comp, energy):
    """Accepted triples and their chemical potentials."""
    found = {}
    for tri in combinations(range(len(energy)), 3):
        rows = comp[list(tri)]
        if abs(np.linalg.det(rows)) < 1e-10:
            continue
        mu = np.linalg.solve(rows, energy[list(tri)])
        if np.min(energy - comp @ mu) > -1e-10:
            found[tri] = mu
    return found


def edges(triangles):
    return {pair for tri in triangles for pair in combinations(tri, 2)}


def crossing(i, j, k, l, comp, energy):
    """Intersection of composition segments i-j and k-l, with energy change."""
    p = comp[:, 1:]
    u, v, r = p[j] - p[i], p[l] - p[k], p[k] - p[i]
    det = u[0] * v[1] - u[1] * v[0]
    if abs(det) < 1e-10:
        return None
    t = (r[0] * v[1] - r[1] * v[0]) / det
    s = (r[0] * u[1] - r[1] * u[0]) / det
    if not (1e-9 < t < 1 - 1e-9 and -1e-9 <= s <= 1 + 1e-9):
        return None
    change = ((1 - s) * energy[k] + s * energy[l]
              - (1 - t) * energy[i] - t * energy[j])
    return change, t, s, k, l


def margin(i, j, comp, energy):
    others = [k for k in range(len(energy)) if k not in (i, j)]
    hits = [crossing(i, j, k, l, comp, energy)
            for k, l in combinations(others, 2)]
    hits = [h for h in hits if h is not None]
    return min(hits) if hits else (np.inf, None, None, None, None)


def hull_energy(x, comp, energy):
    """Equilibrium energy directly from the constrained minimum."""
    res = linprog(energy, A_eq=comp.T, b_eq=x, bounds=(0, None),
                  method="highs")
    return res.fun if res.status == 0 else np.inf


def lp_driving_energy(i, j, comp, energy):
    """Lowest reaction energy, optimizing products and proportion together."""
    cost = np.append(energy, energy[i] - energy[j])
    matrix = np.column_stack([comp.T, comp[i] - comp[j]])
    bounds = [(0, None)] * len(energy) + [(0, 1)]
    res = linprog(cost, A_eq=matrix, b_eq=comp[i], bounds=bounds,
                  method="highs")
    assert res.status == 0
    return res.fun - energy[i]


def qhull_triangles(comp, energy):
    hull = ConvexHull(np.column_stack([comp[:, 1:], energy]))
    return {tuple(sorted(int(v) for v in simplex))
            for simplex, eq in zip(hull.simplices, hull.equations)
            if eq[2] < -1e-9}


def product_names(hit, names):
    _, _, s, k, l = hit
    out = []
    if s < 1 - 1e-9:
        out.append(names[k])
    if s > 1e-9:
        out.append(names[l])
    return " + ".join(out)


phases = {
    "M": ((1, 0, 0), 0.0), "Si": ((0, 1, 0), 0.0), "O2": ((0, 0, 2), 0.0),
    "SiO2": ((0, 1, 2), -3.10), "M2O3": ((2, 0, 3), -4.00),
    "MO": ((1, 0, 1), -3.00), "M5Si3": ((5, 3, 0), -0.80),
    "MSi": ((1, 1, 0), -0.90), "M3Si5": ((3, 5, 0), -0.70),
    "M2SiO5": ((2, 1, 5), -3.70), "M2Si2O7": ((2, 2, 7), -3.55)}
names, comp, energy = build(phases)
idx = {name: i for i, name in enumerate(names)}
triangles = find_triangles(comp, energy)
ties = edges(triangles)
stable = sorted({i for tri in triangles for i in tri})


def is_tie(a, b, tie_set):
    return tuple(sorted((idx[a], idx[b]))) in tie_set


# Enumeration against Qhull, and margins against linear programs.
assert set(triangles) == qhull_triangles(comp, energy)
for i, j in combinations(stable, 2):
    w = margin(i, j, comp, energy)[0]
    assert (w > 0) == ((i, j) in ties)
    assert abs(min(w, 0) - lp_driving_energy(i, j, comp, energy)) < 1e-6
    for t in (0.2, 0.5, 0.8):
        x = (1 - t) * comp[i] + t * comp[j]
        chord = (1 - t) * energy[i] + t * energy[j]
        on_hull = abs(hull_energy(x, comp, energy) - chord) < 1e-6
        assert on_hull == ((i, j) in ties)

# Random energies: hull, margin criterion and Euler counts.
rng = np.random.default_rng(7)
for _ in range(20):
    trial = energy.copy()
    trial[3:] = rng.uniform(-3, 0, len(trial) - 3)
    tri_set = find_triangles(comp, trial)
    assert set(tri_set) == qhull_triangles(comp, trial)
    tie_set = edges(tri_set)
    live = sorted({i for tri in tri_set for i in tri})
    by_margin = {(i, j) for i, j in combinations(live, 2)
                 if margin(i, j, comp, trial)[0] > 0}
    assert by_margin == tie_set
    border = sum(np.min(comp[i]) < 1e-12 for i in live)
    assert len(tri_set) == 2 * len(live) - border - 2
    assert len(tie_set) == 3 * len(live) - border - 3
    shifted = trial + comp @ rng.uniform(-2, 2, 3)
    assert set(find_triangles(comp, shifted)) == set(tri_set)

# Stability depth: energy increase that removes a phase from the hull.
depth = []
for i in range(len(names)):
    keep = np.arange(len(names)) != i
    depth.append(hull_energy(comp[i], comp[keep], energy[keep]) - energy[i])
for i in stable:
    if np.isfinite(depth[i]):
        for factor, expected in ((0.98, True), (1.02, False)):
            trial = energy.copy()
            trial[i] += factor * depth[i]
            present = any(i in tri for tri in find_triangles(comp, trial))
            assert present == expected

# Verdicts survive energy errors smaller than half the margin.
for a, b in (("M", "SiO2"), ("Si", "M2O3")):
    w = margin(idx[a], idx[b], comp, energy)[0]
    verdict = is_tie(a, b, ties)
    error = 0.45 * abs(w)
    if verdict:
        assert error < 0.5 * min(depth[idx[a]], depth[idx[b]])
    for _ in range(20):
        trial = energy.copy()
        trial[3:] += error * rng.choice([-1, 1], len(trial) - 3)
        assert is_tie(a, b, edges(find_triangles(comp, trial))) == verdict

# Oxygen free energy at which the solid tie-lines first change.
threshold = max(mu[2] for tri, mu in triangles.items()
                if idx["O2"] not in tri)
for offset, unchanged in ((0.01, True), (-0.01, False)):
    trial = energy.copy()
    trial[idx["O2"]] = threshold + offset
    assert (edges(find_triangles(comp, trial)) == ties) == unchanged

# Product sequence as SiO2 is supplied to the metal liner.
metal, oxide = idx["M"], idx["SiO2"]
path = [crossing(metal, oxide, k, l, comp, energy) for k, l in ties
        if metal not in (k, l) and oxide not in (k, l)]
path = sorted([h for h in path if h is not None], key=lambda h: h[1])
nodes = np.array([0.0] + [h[1] for h in path] + [1.0])
changes = np.array([0.0] + [h[0] for h in path] + [0.0])
for t in (nodes[1:] + nodes[:-1]) / 2:
    x = (1 - t) * comp[metal] + t * comp[oxide]
    direct = hull_energy(x, comp, energy) - t * energy[oxide]
    assert abs(direct - np.interp(t, nodes, changes)) < 1e-6
per_metal = [h[0] / (1 - h[1]) for h in path]
assert np.all(np.diff(per_metal) < 0)
best = margin(metal, oxide, comp, energy)

# Independent check with the balanced reaction 7 M + 3 SiO2.
formula_energy = {n: sum(phases[n][0]) * phases[n][1] for n in phases}
balance = {"M": -7, "SiO2": -3, "M2O3": 2, "MSi": 3}
net_atoms = sum(c * np.array(phases[n][0]) for n, c in balance.items())
assert np.all(net_atoms == 0)
reaction = sum(c * formula_energy[n] for n, c in balance.items())
reactant_atoms = 7 + 3 * 3
assert abs(reaction / reactant_atoms - best[0]) < 1e-10

# Silicates removed: the least deeply stable phases are left out.
reduced = {n: v for n, v in phases.items() if n not in ("M2SiO5", "M2Si2O7")}
rn, rc, re = build(reduced)
rties = edges(find_triangles(rc, re))
oxide_neighbours = [rn[i if rn[j] == "SiO2" else j] for i, j in sorted(rties)
                    if "SiO2" in (rn[i], rn[j])]
assert "M" not in oxide_neighbours

# Contrasting weak oxide former.
weak = {"N": ((1, 0, 0), 0.0), "Si": ((0, 1, 0), 0.0),
        "O2": ((0, 0, 2), 0.0), "SiO2": ((0, 1, 2), -3.10),
        "N2O": ((2, 0, 1), -0.60), "N3Si": ((3, 1, 0), -0.10)}
wn, wc, we = build(weak)
wtri = find_triangles(wc, we)
wties = edges(wtri)
assert set(wtri) == qhull_triangles(wc, we)
assert (wn.index("N"), wn.index("SiO2")) in wties
weak_margin = margin(wn.index("N"), wn.index("SiO2"), wc, we)

# Oxygen gas free energy, relative to its zero-temperature ground state.
temperature, pressure = 700.0, 1e5
kt_joule = const.k * temperature
kt = kt_joule / const.e
mass = 32 * const.atomic_mass
rot_temp, vib_temp = 2.1, 2300.0
wavelength = const.h / np.sqrt(2 * np.pi * mass * kt_joule)
box = 1000 * wavelength
n = np.arange(1, 8001)
levels = const.h**2 * n**2 / (8 * mass * box**2)
assert abs(np.exp(-levels / kt_joule).sum() / (box / wavelength) - 1) < 1e-3
odd_j = np.arange(1, 301, 2)
rot_sum = np.sum((2 * odd_j + 1)
                 * np.exp(-odd_j * (odd_j + 1) * rot_temp / temperature))
rot_formula = temperature / (2 * rot_temp)
assert abs(rot_sum / rot_formula - 1) < 2e-3
vib_factor = 1 / (1 - np.exp(-vib_temp / temperature))
vib_sum = np.exp(-np.arange(100) * vib_temp / temperature).sum()
assert abs(vib_sum / vib_factor - 1) < 1e-12
gas_count = (kt_joule / pressure / wavelength**3
             * rot_formula * 3 * vib_factor)
oxygen_shift = -0.5 * kt * np.log(gas_count)
hot = energy.copy()
hot[idx["O2"]] = oxygen_shift
assert edges(find_triangles(comp, hot)) == ties

# Other neglected effects, with rough round parameters.
liner_nm, metal_volume, oxide_volume = 2.0, 0.025, 0.045
interface_j_m2, atom_volume = 1.0, 0.015
interface_ev = (interface_j_m2 / const.e * 1e-18 * atom_volume / liner_nm)
entropy_ev = 0.2 * kt
solution_cost = 0.20
dissolved = 1 / (1 + np.exp(solution_cost / kt))
solution_gain = -kt * np.log(1 + np.exp(-solution_cost / kt))
solution = minimize_scalar(
    lambda c: c * solution_cost
    + kt * (c * np.log(c) + (1 - c) * np.log(1 - c)),
    bounds=(1e-8, 0.5), method="bounded", options={"xatol": 1e-10})
assert abs(solution.x - dissolved) < 1e-5
assert abs(solution.fun - solution_gain) < 1e-9

print("Phase: formation energy; stability depth (eV/atom)")
for i, name in enumerate(names):
    text = "corner" if np.isinf(depth[i]) else f"{depth[i]:.4f}"
    print(f"{name}: {energy[i]:.2f}; {text}")
print(f"Stable phases {len(stable)}, triangles {len(triangles)}, "
      f"tie-lines {len(ties)}")
print("Triangle: oxygen potential (eV per O atom)")
for tri, mu in sorted(triangles.items(), key=lambda item: item[1][2]):
    print(f"{' / '.join(names[i] for i in tri)}: {mu[2]:.3f}")
tie_text = [f"{names[i]}-{names[j]}" for i, j in sorted(ties)]
for start in range(0, len(tie_text), 5):
    print("Tie-lines: " + ", ".join(tie_text[start:start + 5]))
dielectrics = ["SiO2", "M2Si2O7", "M2SiO5", "M2O3"]
print("Signed margin w (eV/atom) against: " + ", ".join(dielectrics))
for liner in ("M", "M5Si3", "MSi", "M3Si5"):
    row = [margin(idx[liner], idx[d], comp, energy)[0] for d in dielectrics]
    print(f"{liner}: " + ", ".join(f"{w:+.3f}" for w in row))
print(f"M + SiO2 strongest reaction gives {product_names(best, names)}")
print(f"Its energy: {best[0]:.4f} eV/atom = "
      f"{best[0] * const.e * const.N_A / 1000:.1f} kJ/mol atoms")
print(f"Liner {liner_nm:.1f} nm; volumes M {metal_volume:.3f}, "
      f"SiO2 {oxide_volume:.3f} nm3/formula")
print("Products: SiO2 per M; eV/atom; eV per M; SiO2 used (nm)")
for hit, gain in zip(path, per_metal):
    ratio = hit[1] / (3 * (1 - hit[1]))
    used = liner_nm * ratio * oxide_volume / metal_volume
    print(f"{product_names(hit, names)}: {ratio:.4f}; {hit[0]:.3f}; "
          f"{gain:.3f}; {used:.2f}")
print("SiO2 neighbours without silicates: " + ", ".join(oxide_neighbours))
print("N model (eV/atom): " + ", ".join(
    f"{name} {value:.2f}" for name, value in zip(wn, we)))
print("N tie-lines: " + ", ".join(f"{wn[i]}-{wn[j]}"
                                 for i, j in sorted(wties)))
print(f"N-SiO2 margin: {weak_margin[0]:+.3f} eV/atom; "
      f"competitor {product_names(weak_margin, wn)}")
print(f"O2 at {temperature:.0f} K, 1 bar: {oxygen_shift:.3f} eV per O; "
      f"tie-line limit {threshold:.3f}")
print(f"Solid entropy 0.2 kB/atom at 700 K: {entropy_ev:.4f} eV/atom")
print(f"Interface {interface_j_m2:.1f} J/m2, {atom_volume:.3f} nm3/atom, "
      f"2 nm: {interface_ev:.4f} eV/atom")
print(f"O solution cost {solution_cost:.2f} eV: site fraction "
      f"{dissolved:.4f}, gain {solution_gain:.4f} eV/site")
print("checks complete")
```

Output:

```
Phase: formation energy; stability depth (eV/atom)
M: 0.00; corner
Si: 0.00; corner
O2: 0.00; corner
SiO2: -3.10; 3.1000
M2O3: -4.00; 1.6000
MO: -3.00; -0.3333
M5Si3: -0.80; 0.1250
MSi: -0.90; 0.1500
M3Si5: -0.70; 0.0250
M2SiO5: -3.70; 0.0094
M2Si2O7: -3.55; 0.0136
Stable phases 10, triangles 10, tie-lines 19
Triangle: oxygen potential (eV per O atom)
M / M2O3 / M5Si3: -6.667
M2O3 / M5Si3 / MSi: -6.333
M2O3 / MSi / M3Si5: -5.533
Si / M2O3 / M3Si5: -5.422
Si / M2O3 / M2SiO5: -4.800
Si / M2SiO5 / M2Si2O7: -4.725
Si / SiO2 / M2Si2O7: -4.650
O2 / SiO2 / M2Si2O7: 0.000
O2 / M2O3 / M2SiO5: 0.000
O2 / M2SiO5 / M2Si2O7: 0.000
Tie-lines: M-M2O3, M-M5Si3, Si-SiO2, Si-M2O3, Si-M3Si5
Tie-lines: Si-M2SiO5, Si-M2Si2O7, O2-SiO2, O2-M2O3, O2-M2SiO5
Tie-lines: O2-M2Si2O7, SiO2-M2Si2O7, M2O3-M5Si3, M2O3-MSi, M2O3-M3Si5
Tie-lines: M2O3-M2SiO5, M5Si3-MSi, MSi-M3Si5, M2SiO5-M2Si2O7
Signed margin w (eV/atom) against: SiO2, M2Si2O7, M2SiO5, M2O3
M: -1.094, -0.716, -0.535, +0.333
M5Si3: -0.453, -0.299, -0.252, +0.278
MSi: -0.288, -0.172, -0.125, +0.252
M3Si5: -0.236, -0.146, -0.108, +0.089
M + SiO2 strongest reaction gives M2O3 + MSi
Its energy: -1.0937 eV/atom = -105.5 kJ/mol atoms
Liner 2.0 nm; volumes M 0.025, SiO2 0.045 nm3/formula
Products: SiO2 per M; eV/atom; eV per M; SiO2 used (nm)
M2O3 + M5Si3: 0.3333; -1.028; -2.056; 1.20
M2O3 + MSi: 0.4286; -1.094; -2.500; 1.54
M2O3 + M3Si5: 0.5172; -1.045; -2.666; 1.86
Si + M2O3: 0.7500; -0.931; -3.025; 2.70
Si + M2SiO5: 1.2500; -0.668; -3.175; 4.50
Si + M2Si2O7: 1.7500; -0.520; -3.250; 6.30
SiO2 neighbours without silicates: Si, O2, M2O3
N model (eV/atom): N 0.00, Si 0.00, O2 0.00, SiO2 -3.10, N2O -0.60, N3Si -0.10
N tie-lines: N-SiO2, N-N2O, N-N3Si, Si-SiO2, Si-N3Si, O2-SiO2, O2-N2O, SiO2-N2O, SiO2-N3Si
N-SiO2 margin: +0.530 eV/atom; competitor N2O + N3Si
O2 at 700 K, 1 bar: -0.729 eV per O; tie-line limit -4.650
Solid entropy 0.2 kB/atom at 700 K: 0.0121 eV/atom
Interface 1.0 J/m2, 0.015 nm3/atom, 2 nm: 0.0468 eV/atom
O solution cost 0.20 eV: site fraction 0.0350, gain -0.0022 eV/site
checks complete
```
